# ADC(1) and ADC(2) matrices by order matching of the polarization propagator

## Result

Take an N-electron system with a nondegenerate Hartree-Fock determinant $\Phi$, real spin orbitals and a gap. Indices $i,j,k,l$ are occupied, $a,b,c,d$ virtual, $p,q,r,s$ either. Write $c_p$ for annihilation operators, $\varepsilon_p$ for orbital energies, $\langle pq||rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$, and

$$D_{abij}=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j,\qquad t_{ij}^{ab}=\frac{\langle ab||ij\rangle}{D_{abij}} .$$

The excitation part of the polarization propagator has the form $f^\dagger(\omega-K-C)^{-1}f$. Matching it to perturbation theory gives, for single excitations,

$$K_{ia}=\varepsilon_a-\varepsilon_i,\qquad C^{(1)}_{ia,jb}=\langle aj||ib\rangle ,$$

$$\begin{aligned}C^{(2)}_{ia,jb}={}&\tfrac14\delta_{ij}\sum_{ckl}\langle ac||kl\rangle\langle kl||bc\rangle\Big(\tfrac1{D_{ackl}}+\tfrac1{D_{bckl}}\Big)\\&+\tfrac14\delta_{ab}\sum_{cdk}\langle cd||ik\rangle\langle jk||cd\rangle\Big(\tfrac1{D_{cdik}}+\tfrac1{D_{cdjk}}\Big)\\&-\tfrac12\sum_{ck}\langle ac||ik\rangle\langle jk||bc\rangle\Big(\tfrac1{D_{acik}}+\tfrac1{D_{bcjk}}\Big).\end{aligned}$$

The ADC(1) matrix is $K+C^{(1)}$ on single excitations. The ADC(2) matrix also contains double excitations ($k<l$, $c<d$):

$$M=\begin{pmatrix}K+C^{(1)}+C^{(2)}&B\\B^T&K_2\end{pmatrix},\qquad K_2=\varepsilon_c+\varepsilon_d-\varepsilon_k-\varepsilon_l,$$

$$B_{ia,klcd}=\delta_{ik}\langle al||cd\rangle-\delta_{il}\langle ak||cd\rangle-\delta_{ac}\langle kl||id\rangle+\delta_{ad}\langle kl||ic\rangle .$$

The eigenvalues of these matrices approximate excitation energies.

## A case solvable by hand

Two electrons on two sites, with hopping $t$ and on-site repulsion $U$, show what each order must produce. The orbitals are $g$ (even) and $u$ (odd), with $\varepsilon_u-\varepsilon_g=2t$. Every Coulomb integral with an even number of $u$'s equals $U/2$; the others vanish.

The even singlets $g^2$ and $u^2$ have energies $\mp2t+U/2$ and coupling $U/2$, so

$$E_0=\frac U2-\sqrt{4t^2+\frac{U^2}4}.$$

The triplet has one electron on each site and energy 0. The odd singlet is the difference of the two doubly occupied configurations; hopping annihilates it, and its energy is $U$. Subtracting $E_0$ and expanding the root,

$$\omega_{T,S}=\sqrt{4t^2+\frac{U^2}{4}}\mp\frac U2=2t\mp\frac U2+\frac{U^2}{16t}+O(U^4/t^3).$$

The first term is the orbital gap and the second the electron-hole interaction. The third is minus the second-order ground-state energy $-(U/2)^2/(4t)$: once an electron is excited, the pair excitation $g^2\to u^2$ that lowered the ground state is no longer possible. $C^{(2)}$ will have to describe this loss in general.

## The two expansions

Write $H=H_0+V$ with $H_0=\sum_p\varepsilon_pc_p^\dagger c_p$. Then $V$ is the two-body repulsion minus the Hartree-Fock potential $\sum_{pq}\sum_k\langle pk||qk\rangle c_p^\dagger c_q$. Normal ordering the repulsion with respect to $\Phi$ produces a constant, this same one-body potential, and a normal-ordered two-body part. The one-body parts cancel, leaving

$$V=E_1+\tfrac14\sum_{pqrs}\langle pq||rs\rangle\{c_p^\dagger c_q^\dagger c_sc_r\},\qquad E_1=\langle\Phi|V|\Phi\rangle .$$

Hence $V$ does not connect $\Phi$ to single excitations. Put $W=V-E_1$.

The object to be matched is

$$\Pi_{IJ}(\omega)=\langle\Psi_0|O_I^\dagger(\omega-H+E_0)^{-1}O_J|\Psi_0\rangle,\qquad O_J=c_b^\dagger c_j,\quad J=(jb),$$

with the ground state removed from the resolvent. The full propagator has a second part, with poles at negative frequency, which is treated separately in the same way. The removal does not matter here: $\langle\Psi_0|O_J|\Psi_0\rangle$ starts at second order and enters squared.

The sum of all time-ordered diagrams with $n$ interactions is the $n$th-order coefficient of $\Pi$ in $V$. I obtain it algebraically, by expanding $\Psi_0$, $E_0$ and the resolvent. Each product of matrix elements and energy denominators then stands for a group of diagrams, including unlinked ones that must cancel.

For the ansatz, let $R=(\omega-K)^{-1}$ on singles and $R_2=(\omega-K_2)^{-1}$ on doubles. With $f=1+f^{(2)}$ on singles and no amplitude on doubles,

$$\Pi^{(0)}=R,\qquad \Pi^{(1)}=RC^{(1)}R,$$

$$\Pi^{(2)}=RC^{(2)}R+RC^{(1)}RC^{(1)}R+RBR_2B^TR+f^{(2)}R+Rf^{(2)} .$$

This form involves a choice. For any orthogonal $U$, replacing $f$ by $Uf$ and $M$ by $UMU^T$ leaves $\Pi$ unchanged. Writing $U=e^X$ with $X$ antisymmetric, a first-order $X$ within the singles would create an antisymmetric $f^{(1)}$. A first-order $X$ between singles and doubles would create an amplitude on doubles. A second-order $X$ within the singles would add an antisymmetric part to $f^{(2)}$ and $[X,K]$ to $C^{(2)}$. Requiring $f$ to be symmetric on singles, and zero on doubles for these operators, removes all three.

## First order: ADC(1)

At zeroth order $O_J\Phi=\Phi_j^b$, which gives $\Pi^{(0)}=R$. At first order $O_J\Psi_0$ acquires no single excitation, as shown below, so the resolvent supplies $RWR$ and

$$C^{(1)}_{ia,jb}=\langle\Phi_i^a|W|\Phi_j^b\rangle .$$

The contributing operators create $a$ and a hole in $i$, and remove $b$ and the hole in $j$. Four equal terms cancel the factor $\tfrac14$, leaving

$$\langle aj||ib\rangle\{c_a^\dagger c_j^\dagger c_bc_i\}=\langle aj||ib\rangle\,c_a^\dagger c_i\,c_j^\dagger c_b,$$

where moving $c_i$ left past two operators costs no sign. Acting on $c_b^\dagger c_j\Phi$ this gives $+\langle aj||ib\rangle\,c_a^\dagger c_i\Phi$, as stated.

With $(pq|rs)=\langle pr|qs\rangle$, the element is $(ai|jb)-(ab|ij)$. The second term is the direct electron-hole attraction and the first the exchange term.

**Check on the dimer.** For $g{\downarrow}\to u{\uparrow}$, spin removes $(ai|jb)$ and the element is $-U/2$: the triplet shift. For spin-conserving excitations the diagonal element is $U/2-U/2=0$, and the element between opposite spins is $+U/2$. The sum combination therefore has $+U/2$ (singlet) and the difference $-U/2$ (triplet).

## Second order: what is already accounted for

Let $\Phi_{kl}^{cd}=c_c^\dagger c_d^\dagger c_lc_k\Phi$. The normalized ground state is

$$\Psi_0=(1-\tfrac n2)\Phi+\Psi_1+\Psi_2+\dots,\qquad \Psi_1=-\tfrac14\sum_{klcd}t_{kl}^{cd}\Phi_{kl}^{cd},\qquad n=\langle\Psi_1|\Psi_1\rangle,$$

with $\Psi_2$ orthogonal to $\Phi$. Since $O_J$ adds one particle-hole pair, $O_J\Psi_1$ consists of triple excitations and $O_J\Psi_2$ contains no singles. This confirms $f^{(1)}=0$ for these operators.

With $E_2$ the second-order energy, $H-E_0=(H_0-\langle\Phi|H_0|\Phi\rangle)+W-E_2$ to the order needed. Letting $R$ now act on all excitations, the resolvent is

$$R+RWR+RWRWR-E_2R^2+\dots$$

Between two singles, the term $RWRWR$ can pass through singles, doubles or triples. The reference is excluded because $V$ does not connect it to singles, and quadruples because $V$ is two-body.

- Singles in the middle give $RC^{(1)}RC^{(1)}R$, already present in the ansatz.
- Doubles in the middle give $RBR_2B^TR$ with $B=\langle\Phi_i^a|V|\Phi_{kl}^{cd}\rangle$. The doubles propagate with their zeroth-order energies, which fixes $K_2$.

The signs in $B$ come from two cases. If the hole $k=i$ survives, the operator is $\langle al||cd\rangle c_a^\dagger c_l^\dagger c_dc_c$. Since $c_dc_cc_c^\dagger c_d^\dagger\to1$ and $c_l^\dagger c_l\to1$, the result is $+\langle al||cd\rangle\,c_a^\dagger c_k\Phi$. If the particle $c=a$ survives, the operator is

$$\langle kl||id\rangle\{c_k^\dagger c_l^\dagger c_dc_i\}=-\langle kl||id\rangle\,c_ic_k^\dagger c_l^\dagger c_d .$$

Here $c_dc_c^\dagger c_d^\dagger\to-c_c^\dagger$, so the two minus signs cancel. Moving $c_c^\dagger$ past $c_k^\dagger c_l^\dagger$ costs none, which leaves $c_ic_c^\dagger\Phi=-c_c^\dagger c_i\Phi$ and the element $-\langle kl||id\rangle$. The other two terms follow because $\Phi_{kl}^{cd}$ changes sign under $k\leftrightarrow l$ or $c\leftrightarrow d$.

What remains is the triples contribution, $-E_2R^2$, and the normalization term $-nR$. These must supply $C^{(2)}$ and $f^{(2)}$.

## Second order: the triples pole cancels

Triples are reached from a single excitation by $V$, and from the correlated ground state by $O_J$. Define

$$w_{TJ}=\langle T|V|\Phi_j^b\rangle,\qquad x_{TJ}=\langle T|O_J|\Psi_1\rangle,\qquad d_J=K_T-K_J .$$

Going from a single to a triple requires the part of $V$ that creates two pairs,

$$V_+=\tfrac14\sum_{klcd}\langle cd||kl\rangle c_c^\dagger c_d^\dagger c_lc_k .$$

It contains only particle and hole creation operators, as does $O_J$, so the two commute and $w_{TJ}=\langle T|O_JV_+|\Phi\rangle$. The double excitation that becomes $T$ under $O_J$ has energy $K_T-K_J=d_J$. The first-order wave function therefore gives

$$x_{TJ}=-\frac{w_{TJ}}{d_J}.$$

The two routes into $T$ add before it propagates:

$$\frac{w_{TJ}}{\omega-K_J}+x_{TJ}=w_{TJ}\frac{d_J-(\omega-K_J)}{(\omega-K_J)d_J}=-w_{TJ}\frac{\omega-K_T}{(\omega-K_J)d_J}.$$

The same holds on the left. Multiplying both sides by the triples propagator $1/(\omega-K_T)$ gives the complete triples contribution

$$\sum_T w_{TI}w_{TJ}\frac{\omega-K_T}{(\omega-K_I)(\omega-K_J)d_Id_J}.$$

No pole at $K_T$ is left. In a test model with random interactions, at a frequency 0.001 above a triples energy, the largest element of the term containing $x$ on both sides is about 6, while that of the full sum is 0.002.

To reach the form of the ansatz, use

$$\omega-K_T=\tfrac12(\omega-K_I)+\tfrac12(\omega-K_J)-\tfrac12(d_I+d_J).$$

The first two parts leave a single pole each and belong to $f^{(2)}R+Rf^{(2)}$. The third leaves both poles and belongs to $RC^{(2)}R$. Adding $-nR$ and $-E_2R^2$,

$$f^{(2)}_{IJ}=\tfrac12\sum_Tx_{TI}x_{TJ}-\tfrac n2\delta_{IJ},$$

$$C^{(2)}_{IJ}=-\tfrac12\sum_Tw_{TI}w_{TJ}\Big(\frac1{d_I}+\frac1{d_J}\Big)-E_2\delta_{IJ}.$$

## Second order: explicit sums

Let $Q_{IJ}=\sum_Tw_{TI}w_{TJ}/d_J$. Because $w_{TJ}/d_J=-x_{TJ}$ and $O_J\Psi_1$ consists of triples, the sum over $T$ is a completeness relation:

$$Q_{IJ}=-\langle V_+\Phi|c_i^\dagger c_ac_b^\dagger c_j|\Psi_1\rangle .$$

Moving $c_j$ left past two operators and then using the anticommutators,

$$c_i^\dagger c_ac_b^\dagger c_j=c_i^\dagger c_j\,c_ac_b^\dagger=(\delta_{ij}-c_jc_i^\dagger)(\delta_{ab}-c_b^\dagger c_a).$$

With $\langle X\rangle=\langle V_+\Phi|X|\Psi_1\rangle$, so that $\langle1\rangle=E_2$,

$$Q_{IJ}=-E_2\delta_{ij}\delta_{ab}+\delta_{ij}\langle c_b^\dagger c_a\rangle+\delta_{ab}\langle c_jc_i^\dagger\rangle-\langle c_jc_i^\dagger c_b^\dagger c_a\rangle .$$

In $C^{(2)}=-\tfrac12(Q+Q^T)-E_2\delta_{IJ}$ the first term contributes $+E_2$ and cancels the last. This is the cancellation of the unlinked diagrams. It matters physically: $E_2$ grows as distant, unexcited copies of the system are added, whereas every remaining sum is tied to an orbital of the excitation.

The operator $c_b^\dagger c_a$ replaces particle $a$ by $b$. In $\Psi_1$ the particle $a$ can stand in two equivalent places, so $\tfrac14$ becomes $\tfrac12$:

$$\langle c_b^\dagger c_a\rangle=-\tfrac12\sum_{ckl}\frac{\langle bc||kl\rangle\langle ac||kl\rangle}{D_{ackl}} .$$

Likewise $c_jc_i^\dagger$ replaces hole $i$ by hole $j$. When both replacements occur there are four equivalent places:

$$\langle c_jc_i^\dagger\rangle=-\tfrac12\sum_{cdk}\frac{\langle cd||jk\rangle\langle cd||ik\rangle}{D_{cdik}},\qquad \langle c_jc_i^\dagger c_b^\dagger c_a\rangle=-\sum_{ck}\frac{\langle bc||jk\rangle\langle ac||ik\rangle}{D_{acik}} .$$

Inserting these and adding the transpose, which exchanges $(ia)$ with $(jb)$, gives the $C^{(2)}$ stated at the start. On the diagonal, the first two sums restore the correlation energy of pair excitations that would use the now filled orbital $a$ or the now empty orbital $i$. The third corrects for those that use both and were counted twice.

The same operator identity between two factors $\Psi_1$ gives the amplitude. The norm cancels, and

$$f^{(2)}_{ia,jb}=-\tfrac14\delta_{ij}\sum_{ckl}t_{kl}^{ac}t_{kl}^{bc}-\tfrac14\delta_{ab}\sum_{cdk}t_{ik}^{cd}t_{jk}^{cd}+\tfrac12\sum_{ck}t_{ik}^{ac}t_{jk}^{bc}.$$

**Check on the dimer.** The pair amplitude has numerator $U/2$ and denominator $4t$. On the diagonal the three sums are

$$\frac{(U/2)^2}{4t}+\frac{(U/2)^2}{4t}-\frac{(U/2)^2}{4t}=\frac{U^2}{16t}.$$

Between the two spin-conserving excitations the Kronecker deltas vanish, and the third sum has no $c,k$ for which both factors survive. $B$ vanishes because the singles are odd and the double excitation is even. ADC(2) thus reproduces the second-order series for both states. For $U=t$ the triplet energies in units of $t$ are 1.5000 from ADC(1), 1.5625 from ADC(2) and 1.5616 from diagonalization; the singlet values are each larger by 1.

## Transition amplitudes and their scope

A transition operator such as the dipole also contains $c_j^\dagger c_b$, which removes a pair. It annihilates $\Phi$ but not $\Psi_1$. Writing $\Phi_{kl}^{cd}=c_c^\dagger c_kc_d^\dagger c_l\Phi$, the pair $(jb)$ can be removed in four equivalent ways, so

$$c_j^\dagger c_b\Psi_1=-\sum_{ia}t_{ij}^{ab}\Phi_i^a .$$

Thus $f^{(1)}=-t_{ij}^{ab}$ for these operators, which completes ADC(1) for particle-hole and hole-particle components. Second-order intensities would need further amplitudes, which are not derived here; the ADC(2) matrix does not depend on them.

## Order of the error and where it fails

The singles block lacks third-order terms, the coupling lacks second-order terms, and the doubles block lacks first-order terms. For a state dominated by singles and well separated from the doubles, each of these omissions changes the energy at third order. A state dominated by doubles is described with $K_2$ alone, and its energy can be wrong at first order.

The numerical check diagonalizes a model of 4 electrons in 8 spin orbitals with random interactions. Its propagator agrees with ADC(1) through first order and with ADC(2) through second order, up to rounding. As the coupling is halved, the energy errors of the singles-type states scale with exponents 2.00 and 3.01.

The expansion needs small $t_{ij}^{ab}$. In the dimer with $U\gg t$ the exact triplet energy tends to $4t^2/U$. ADC(1) gives a negative energy for $U>4t$, while the ADC(2) value $2t-U/2+U^2/(16t)$ rises with $U$ beyond the same point. Neither describes electrons localized by strong repulsion.

## A molecule: hydrogen fluoride

The bond length is set to 0.92 Å, the basis is 6-31G, and the fluorine 1s pair is frozen. There are 96 single and 1848 double excitations. The reference is full configuration interaction (full CI) in the same orbital space. It leaves out larger basis sets, core correlation, relativity and nuclear motion, so it measures the error of ADC within this small basis and not the distance from experiment.

The smallest orbital gap is $0.2088+0.6308=0.8396$ Ha. The lowest excitation energies are:

| Method | Triplet (eV) | Singlet (eV) |
|---|---|---|
| ADC(1) | 10.97 | 11.86 |
| ADC(2) | 9.94 | 10.62 |
| ADC(2) without $C^{(2)}$ | 8.66 | 9.34 |
| full CI | 10.26 | 10.91 |

Relative to full CI, ADC(1) is too high by 0.71 and 0.95 eV, and ADC(2) too low by 0.32 and 0.29 eV. The second-order correction has the right sign here but overshoots. None of these numbers is converged in the basis. In aug-cc-pVDZ the gap drops to 0.686 Ha, ADC(2) gives 9.27 and 9.61 eV (lower by 0.7 and 1.0 eV), and ADC(1) gives 11.03 and 11.73 eV. The error of ADC changes as well: measured against equation-of-motion coupled cluster with singles and doubles in the same basis, ADC(2) lies 0.18 and 0.15 eV low in 6-31G but 0.59 and 0.67 eV low in aug-cc-pVDZ. The signs of the deviations stay the same; their sizes, and the block contributions below, belong to 6-31G.

With the normalized ADC(2) eigenvector, the singlet energy splits into the contributions of $K$, $C^{(1)}$, $C^{(2)}$, the coupling $B$ and $K_2$, in hartree:

$$0.8155-0.3932+0.0466-0.1877+0.1091=0.3903 .$$

The first number lies below the smallest gap because the singles carry a weight of 0.961, not 1. The last two numbers sum to $-0.0786$ Ha, but this understates the effect of the doubles, because the first three are also scaled down by that weight. With $x$ and $y$ the singles and doubles parts of the eigenvector and $A$ the singles block, the singles rows $Ax+By=\omega x$ give $\omega=(x^TAx+x^TBy)/x^Tx$. Here $x^TAx=0.4689$ and $x^TBy$ is half the coupling term, $-0.0938$, so $\omega=0.4879-0.0976$. The first number is the expectation of $A$ in the singles part of the mixed vector. The lowest singlet eigenvalue of $A$ alone is slightly lower, 0.4861 Ha, so adding the doubles lowers the state by 0.0958 Ha. On the same scale as the 0.0976, that is divided by $x^Tx$, $C^{(2)}$ contributes $0.0466/0.961=0.0485$ Ha in the opposite direction, charging the excited state for ground-state correlation it has lost.

Leaving $C^{(2)}$ out lowers the singlet from 0.3903 to 0.3433 Ha, a change of 0.0470 Ha. That is nearly the $C^{(2)}$ contribution itself; the small remainder is the readjustment of the eigenvector. The truncated matrix keeps the lowering from the doubles without charging the excited state for the ground-state correlation it has lost, and its errors, about 1.6 eV for both states, exceed those of ADC(1).

## Numbers as computed

```
MODEL: 4 electrons, 8 spin orbitals, random interaction
determinants: 70, singles: 16, doubles: 36
largest propagator mismatch by order (model units)
 ADC(1), ph+hp operators, order 0: 7.8e-16, order 1: 4.1e-13
 ADC(1), ph operators, order 2: 2.828e-01
 ADC(2), ph operators, order 0: 6.8e-16, order 1: 4.0e-13
 ADC(2), ph operators, order 2: 5.7e-11, order 3: 1.041e-01
0.001 above a triples pole: one term 6.107e+00, sum 2.056e-03
energy-error exponent: ADC(1) 2.001, ADC(2) 3.013
HUBBARD DIMER: t = 1.0, U = 1.0 (energies in units of t)
 K = 2.0000, second-order shift = 0.0625
 triplet: ADC(1) 1.50000, ADC(2) 1.56250, exact 1.56155
 singlet: ADC(1) 2.50000, ADC(2) 2.56250, exact 2.56155
HYDROGEN FLUORIDE: 6-31G, bond 0.92 angstrom, F 1s frozen
 spin orbitals: 8 occupied, 12 virtual
 singles: 96, doubles: 1848
 HOMO energy -0.63077 Ha, LUMO energy 0.20882 Ha
 smallest K (LUMO - HOMO) 0.83959 Ha
 lowest triplet:
  ADC(1): 0.40311 Ha = 10.969 eV
  ADC(2): 0.36535 Ha = 9.942 eV
  ADC(2) without C2: 0.31832 Ha = 8.662 eV
  full CI: 0.37710 Ha = 10.261 eV
  error against full CI: ADC(1) +0.708 eV, ADC(2) -0.320 eV
 lowest singlet:
  ADC(1): 0.43573 Ha = 11.857 eV
  ADC(2): 0.39025 Ha = 10.619 eV
  ADC(2) without C2: 0.34330 Ha = 9.342 eV
  full CI: 0.40093 Ha = 10.910 eV
  error against full CI: ADC(1) +0.947 eV, ADC(2) -0.291 eV
 ADC(2) singlet energy split by block:
  singles K: +0.81551 Ha
  singles C1: -0.39322 Ha
  singles C2: +0.04657 Ha
  coupling: -0.18767 Ha
  doubles K: +0.10906 Ha
  weight of singles: 0.9610
```
